# Photoionization cross sections: a numerical check

```python
# Hydrogen 1s photoionization (Stobbe formula): dipole approximation, fixed nucleus.
# Rydberg units: hbar = 2m = a0 = 1, e^2 = 2, H = -Laplacian - 2/r.
# k: electron wave number, E = k^2, omega = 1 + k^2 (Ry), nu = 1/k.
# sigma = (2^9 pi^2 alpha/3) omega^-4 exp(-4 nu arctan k)/(1 - exp(-2 pi nu)) a0^2
# threshold: 2^9 pi^2 alpha/(3 exp(4)) a0^2.
# u = r^2 w, w(0)=1: regular p wave with asymptotic amplitude A;
# J(s) = int r^3 w exp(-s r) dr, K = int r^4 w exp(-r) dr;
# R = int u_k r u_1s dr, u_k energy-normalized; sigma = (4 pi^2 alpha/3) omega R^2.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import jv, spherical_jn, eval_genlaguerre

pi, alpha = np.pi, sc.alpha
MB = sc.physical_constants['Bohr radius'][0]**2 / 1e-22
RY_EV = sc.physical_constants['Rydberg constant times hc in eV'][0]
PREF = 4 * pi**2 * alpha / 3
def rel(a, b):
    """Relative deviation of a from b."""
    return abs(a / b - 1)
def out(label, x, unit=''):
    print(f"{label} = {x:.6g} {unit}".rstrip())

# ---- derived formulas
def atan_ratio(k, s=1.0):
    return 1 / s if k == 0 else np.arctan(k / s) / k
def denom(k):
    return 1.0 if k == 0 else -np.expm1(-2 * pi / k)
def stobbe(k):
    return 2**9 * pi**2 * alpha / 3 * (1 + k*k)**-4 * np.exp(-4 * atan_ratio(k)) / denom(k)
def J_formula(k, s):
    return 6 / (s*s + k*k)**2 * np.exp(-2 * atan_ratio(k, s))
def kA2_formula(k):
    return 9 * denom(k) / (2 * pi * (1 + k*k))
def born(k):
    return 2**8 * pi * alpha * k**3 / (3 * (1 + k*k)**5)
def dfdE(k):
    return stobbe(k) / (4 * pi**2 * alpha)

# ---- angular factor
ang = quad(lambda t: 2*pi*np.sin(t)*np.sqrt(3/(4*pi))*np.cos(t)**2/np.sqrt(4*pi), 0, pi)[0]
assert rel(ang**2, 1/3) < 1e-12

# ---- direct integration of the radial equation, phase-amplitude normalization
r_, k_, Z_ = sp.symbols('r k Z', positive=True)
Q = k_**2 + 2*Z_/r_ - 2/r_**2
q = sp.sqrt(Q + Q**sp.Rational(1, 4) * sp.diff(Q**sp.Rational(-1, 4), r_, 2))
q_fun = sp.lambdify((r_, k_, Z_), [q, sp.diff(q, r_)], 'numpy')
S_VALUES = (0.5, 1.0, 2.0)
def radial(k, Z=1.0):
    rmax = 400.0 if k < 0.5 else (150.0 if k < 5 else 80.0)
    r0, a1, a2 = 1e-3, -Z/2, (Z*Z - k*k)/10
    def rhs(r, y):
        u, e = y[0], np.exp(-Z*r/2)
        return [y[1], (2/r**2 - 2*Z/r - k*k)*u, r*u*e, r*u*e**2, r*u*e**4,
                r*r*u*e**2, u/r*e**2]
    y0 = [r0**2*(1 + a1*r0 + a2*r0**2), r0*(2 + 3*a1*r0 + 4*a2*r0**2),
          r0**4/4, r0**4/4, r0**4/4, r0**5/5, r0**2/2 - Z*r0**3/2]
    y = solve_ivp(rhs, (r0, rmax), y0, method='DOP853', rtol=1e-11, atol=1e-16).y[:, -1]
    qq, dq = q_fun(rmax, k, Z)
    kA2 = qq*y[0]**2 + (y[1] + dq*y[0]/(2*qq))**2/qq
    om, n = Z*Z + k*k, 2*Z**1.5/np.sqrt(pi*kA2)
    R = (n*y[5], n*2*Z*y[3]/om, n*4*Z*y[6]/om**2)   # length, velocity, acceleration
    return dict(J=y[2:5], K=y[5], kA2=kA2, R=R, sigma=PREF*om*R[0]**2)

ks = (0.0, 0.1, 0.3, 1.0, 2.0, 3.0, 10.0)
ode = {k: radial(k) for k in ks}
for k, d in ode.items():   # 1e-5: residual of the once-iterated WKB amplitude
    for s, Jn in zip(S_VALUES, d['J']):
        assert rel(Jn, J_formula(k, s)) < 1e-6, (k, s)
    assert rel(d['K'], 2*J_formula(k, 1.0)/(1 + k*k)) < 1e-5, k
    assert rel(d['kA2'], kA2_formula(k)) < 1e-5, k
    if k > 0:
        kA2_gamma = float(9*mp.exp(-mp.pi/k)/(k**3*abs(mp.gamma(2 + 1j/k))**2))
        assert rel(d['kA2'], kA2_gamma) < 1e-5, k
    assert rel(d['R'][1], d['R'][0]) < 1e-5, k
    assert rel(d['R'][2], d['R'][0]) < 1e-5, k
    assert rel(d['sigma'], stobbe(k)) < 1e-5, k
slope = np.log(ode[0.1]['sigma']/ode[0.0]['sigma'])/np.log(1.01)
assert rel(slope, -8/3) < 2e-3   # finite step k^2 = 0.01
he = radial(2.0, 2.0)['sigma']
assert rel(he, stobbe(1.0)/4) < 1e-5
# reduced mass mu = x m: radial equation of charge x; the factors x in omega and
# in the energy normalization cancel in omega R^2
x_mu = 1/(1 + sc.m_e/sc.m_p)
sig_mu = radial(0.0, x_mu)['sigma']
assert rel(sig_mu, stobbe(0.0)/x_mu**2) < 1e-5

# ---- threshold Bessel wave, plane waves
xg, wg = np.polynomial.legendre.leggauss(700)
r, w = 25*(xg + 1), 25*wg
u1s = 2*r*np.exp(-r)
R0 = quad(lambda t: 4*t**6*np.exp(-t*t)*jv(3, np.sqrt(8)*t), 0, 8, limit=200)[0]  # r=t^2
sigma0 = 2**9*pi**2*alpha/(3*np.e**4)
assert rel(PREF*R0**2, sigma0) < 1e-8
assert rel(stobbe(1e-4), sigma0) < 1e-7
for k in (0.5, 1.0, 10.0):
    upw = k*r*spherical_jn(1, k*r)/np.sqrt(pi*k)
    Rv, Rl = 2/(1 + k*k)*np.sum(w*upw*u1s), np.sum(w*upw*r*u1s)
    assert rel(PREF*(1 + k*k)*Rv**2, born(k)) < 1e-8, k
    assert rel(Rl/Rv, 2.0) < 1e-7, k
for k in (100.0, 1000.0):
    assert rel((1 - stobbe(k)/born(k))*k/pi, 1.0) < 5/k, k
    assert rel(born(k), 2**8*pi*alpha/3*(1 + k*k)**-3.5) < 2/k**2, k

# ---- incoming-wave state in parabolic coordinates xi = r+z, eta = r-z
xp, wp = np.polynomial.legendre.leggauss(260)
xi, wxi = 40*(xp + 1), 40*wp
def parabolic(k):
    f = np.array([complex(mp.hyp1f1(-1j/k, 1, -1j*k*x)) for x in xi])*np.exp((1j*k - 1)*xi/2)
    g = np.exp(-(1 + 1j*k)*xi/2)
    I = (np.sum(wxi*xi**2*f)*np.sum(wxi*g) - np.sum(wxi*f)*np.sum(wxi*xi**2*g))/8
    N2 = float(mp.exp(mp.pi/k)*abs(mp.gamma(1 + 1j/k))**2)
    M2 = N2*(2*pi)**-3*(2*pi)**2/pi*abs(I)**2
    return 4*pi**2*alpha*(1 + k*k)*(k/2)*(4*pi/3)*M2
par = {k: parabolic(k) for k in (0.5, 1.0, 2.0)}
for k, v in par.items():
    assert rel(v, stobbe(k)) < 1e-7, k

# ---- box diagonalization: unit-normalized p states times level density
h = 0.01
rb = h*np.arange(1, 20000)
diag, off = 2/h**2 + 2/rb**2 - 2/rb, -np.ones(len(rb) - 1)/h**2
def box(lo, hi):
    E, V = eigh_tridiagonal(diag, off, select='v', select_range=(lo, hi))
    return E, V.T @ (2*rb**2*np.exp(-rb))*np.sqrt(h)
box_ratio = []
for lo, hi in ((0.2, 0.3), (0.9, 1.1), (3.8, 4.2)):
    E, Rn = box(lo, hi)
    i = len(E)//2
    val = PREF*(1 + E[i])*Rn[i]**2*2/(E[i+1] - E[i-1])
    assert rel(val, stobbe(np.sqrt(E[i]))) < 1e-3, lo   # O(h^2) grid and difference errors
    box_ratio.append(val/stobbe(np.sqrt(E[i])))

# ---- time-dependent pulse: ionized fraction over photon fluence
E, Rn = box(0.6, 1.4)
dip, wn = Rn*ang, 1 + E
F0, tau, om = 0.005, 20.0, 2.0
def tdse(t, c):
    v = F0*np.exp(-t*t/(2*tau*tau))*np.cos(om*t)*dip*np.exp(1j*wn*t)
    return -1j*np.concatenate(([np.vdot(v, c[1:])], v*c[0]))
c0 = np.zeros(len(E) + 1, complex); c0[0] = 1
cT = solve_ivp(tdse, (-5*tau, 5*tau), c0, method='DOP853', rtol=1e-9, atol=1e-12,
               max_step=0.5).y[:, -1]
Pion = np.sum(abs(cT[1:])**2)
fluence = F0**2*tau*np.sqrt(pi)/(8*pi*alpha*om)
assert rel(Pion/fluence, stobbe(1.0)) < 6e-3   # pulse bandwidth biases by about 0.3 percent

# ---- Lyman series by quadrature, continuity and sum rules
NMAX = 200
ns = np.arange(2, NMAX + 1)
fn = []
for n in ns:
    rho = 2*r/n
    un = np.sqrt((2/n)**3/(2.0*n*n*(n*n - 1)))*r*rho*np.exp(-rho/2)*eval_genlaguerre(int(n) - 2, 3, rho)
    fn.append((1 - 1/n**2)*np.sum(w*un*r*u1s)**2/3)
fn, wb = np.array(fn), 1 - 1.0/ns**2
for n, f, o in zip(ns, fn, wb):
    assert rel(n**3*f/2, 128/3*o**-4*((n - 1)/(n + 1))**(2.0*n)) < 1e-8, n
assert rel(NMAX**3*fn[-1]/2, dfdE(0.0)) < 2e-4
tail = dfdE(0.0)/(NMAX + 0.5)**2
target = {-1: np.sum(w*u1s**2*r**2)/3, 0: 1.0, 1: 4/3*np.sum(w*(2*(1 - r)*np.exp(-r))**2)}
sums = {}
for p in (-1, 0, 1):
    cont = sum(quad(lambda k: dfdE(k)*2*k*(1 + k*k)**p, a, b, epsabs=1e-12)[0]
               for a, b in ((0, 1), (1, 10), (10, np.inf)))
    sums[p] = (np.sum(fn*wb**p) + tail, cont)
    assert rel(sum(sums[p]), target[p]) < 1e-7, p

# ---- output
out("alpha", alpha); out("a0^2", MB, "Mb"); out("1 Ry", RY_EV, "eV")
out("2^9 pi^2 alpha/3", 2**9*pi**2*alpha/3, "a0^2"); out("exp(4)", np.e**4)
out("threshold R^2 (Bessel quadrature)", R0**2, "a0^2/Ry")
out("threshold df/dE", dfdE(0.0), "1/Ry")
out("200^3 f_200/2 (quadrature)", NMAX**3*fn[-1]/2, "1/Ry")
out("threshold sigma", sigma0, "a0^2"); out("threshold sigma", sigma0*MB, "Mb")
out("threshold sigma (radial ODE)", ode[0.0]['sigma'], "a0^2")
out("mu/m", x_mu); out("threshold sigma, finite proton mass", sig_mu*MB, "Mb")
out("log slope, omega 1 to 1.01 Ry (ODE)", slope)
k, d = 1.0, ode[1.0]
print("example: k = 1 /a0, omega = 2 Ry")
out("photon energy", 2*RY_EV, "eV")
out("photon wave number alpha*omega/2", alpha*om/2, "1/a0"); out("v/c", alpha*k)
out("exp(-4 nu arctan k)", np.exp(-4*atan_ratio(k))); out("1-exp(-2 pi nu)", denom(k))
out("J(1) formula", J_formula(k, 1.0), "a0^4"); out("J(1) ODE", d['J'][1], "a0^4")
out("K formula", 2*J_formula(k, 1.0)/om, "a0^5"); out("K ODE", d['K'], "a0^5")
out("kA^2 formula", kA2_formula(k), "a0^3"); out("kA^2 ODE", d['kA2'], "a0^3")
print("R length, velocity, acceleration = %.7f %.7f %.7f a0/Ry^0.5" % d['R'])
out("R^2 formula", stobbe(k)/(PREF*om), "a0^2/Ry"); out("df/dE", dfdE(k), "1/Ry")
out("sigma formula", stobbe(k), "a0^2"); out("sigma formula", stobbe(k)*MB, "Mb")
out("sigma ODE", d['sigma'], "a0^2"); out("sigma parabolic", par[1.0], "a0^2")
out("pulse: eF, tau inputs", F0, f"Ry/a0, {tau:g} hbar/Ry")
out("pulse ionized fraction", Pion); out("pulse fluence", fluence, "1/a0^2")
out("sigma pulse", Pion/fluence, "a0^2")
out("sigma Born (velocity)", born(k), "a0^2")
out("He+ sigma at omega = 8 Ry (ODE)", he, "a0^2")
print("box/formula near E = 0.25, 1, 4 Ry: %.5f %.5f %.5f" % tuple(box_ratio))
print("k (1/a0), omega (Ry), sigma formula, ODE (a0^2), sigma/Born")
for kk in ks[1:]:
    print(f"{kk:5.1f} {1+kk*kk:7.2f} {stobbe(kk):.6e} {ode[kk]['sigma']:.6e} {stobbe(kk)/born(kk):.5g}")
out("sigma/Born at k = 100", stobbe(100.0)/born(100.0)); out("1 - pi/100", 1 - pi/100)
out("f(1s-2p)", fn[0])
for p in (-1, 0, 1):
    b, c = sums[p]
    print(f"S({p}) bound {b:.6f} continuum {c:.6f} total {b+c:.6f} Ry^{p}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
alpha = 0.00729735
a0^2 = 28.0029 Mb
1 Ry = 13.6057 eV
2^9 pi^2 alpha/3 = 12.2918 a0^2
exp(4) = 54.5982
threshold R^2 (Bessel quadrature) = 2.3444 a0^2/Ry
threshold df/dE = 0.781467 1/Ry
200^3 f_200/2 (quadrature) = 0.781519 1/Ry
threshold sigma = 0.225131 a0^2
threshold sigma = 6.30432 Mb
threshold sigma (radial ODE) = 0.225131 a0^2
mu/m = 0.999456
threshold sigma, finite proton mass = 6.31119 Mb
log slope, omega 1 to 1.01 Ry (ODE) = -2.66799
example: k = 1 /a0, omega = 2 Ry
photon energy = 27.2114 eV
photon wave number alpha*omega/2 = 0.00729735 1/a0
v/c = 0.00729735
exp(-4 nu arctan k) = 0.0432139
1-exp(-2 pi nu) = 0.998133
J(1) formula = 0.311819 a0^4
J(1) ODE = 0.311819 a0^4
K formula = 0.311819 a0^5
K ODE = 0.311819 a0^5
kA^2 formula = 0.71486 a0^3
kA^2 ODE = 0.71486 a0^3
R length, velocity, acceleration = 0.4161479 0.4161479 0.4161479 a0/Ry^0.5
R^2 formula = 0.173179 a0^2/Ry
df/dE = 0.115453 1/Ry
sigma formula = 0.0332605 a0^2
sigma formula = 0.93139 Mb
sigma ODE = 0.0332605 a0^2
sigma parabolic = 0.0332605 a0^2
pulse: eF, tau inputs = 0.005 Ry/a0, 20 hbar/Ry
pulse ionized fraction = 8.05862e-05
pulse fluence = 0.00241607 1/a0^2
sigma pulse = 0.0333542 a0^2
sigma Born (velocity) = 0.0611342 a0^2
He+ sigma at omega = 8 Ry (ODE) = 0.00831513 a0^2
box/formula near E = 0.25, 1, 4 Ry: 1.00000 0.99997 0.99990
k (1/a0), omega (Ry), sigma formula, ODE (a0^2), sigma/Born
  0.1    1.01 2.192333e-01 2.192333e-01 117.78
  0.3    1.09 1.787311e-01 1.787311e-01 5.2064
  1.0    2.00 3.326053e-02 3.326053e-02 0.54406
  2.0    5.00 2.245235e-03 2.245235e-03 0.44832
  3.0   10.00 2.651028e-04 2.651028e-04 0.5019
 10.0  101.00 1.405738e-07 1.405738e-07 0.75523
sigma/Born at k = 100 = 0.969398
1 - pi/100 = 0.968584
f(1s-2p) = 0.416197
S(-1) bound 0.716588 continuum 0.283412 total 1.000000 Ry^-1
S(0) bound 0.565004 continuum 0.434996 total 1.000000 Ry^0
S(1) bound 0.449356 continuum 0.883977 total 1.333333 Ry^1
ALL CHECKS PASSED
```
